# Why strained (111) cubic films get magnetic anisotropy from B2 alone: a program that tests the result

```python
"""Strain anisotropy of a (111) cubic magnetic film.

Result under test: for equal in-plane strain e and a traction-free surface,
the magnetoelastic energy proportional to e is
    f = B1*(2e+ep)/3 + B2*(ep-e)*(cos(theta)**2 - 1/3),
so B1 gives a constant and B2 alone gives uniaxial anisotropy.
Symbols: B1, B2 magnetoelastic coefficients (tensor strain, energy
B1*sum a_i^2 e_ii + 2*B2*sum_pairs a_i a_j e_ij); a = unit magnetization;
ep = strain along the normal n; theta = angle of a from n;
Ks = strain anisotropy, f = const - Ks*cos(theta)**2.
Film quantities are held in SI units; the bond model has its own units.
"""
import itertools
import numpy as np
from scipy.constants import mu_0

rng = np.random.default_rng(7)
I3 = np.eye(3)


def unit(v):
    v = np.array(v, dtype=float)
    return v / np.linalg.norm(v)


# Rough, rounded parameters in the regime of thulium iron garnet films
C11, C12, C44 = 270e9, 110e9, 77e9
B1, B2 = -0.3e6, 1.2e6
e = 0.005
Ms = 1.0e5
K1 = -0.6e3
thickness = 20e-9

C = np.zeros((3, 3, 3, 3))
for i, j in itertools.product(range(3), repeat=2):
    if i == j:
        C[i, i, i, i] = C11
    else:
        C[i, i, j, j] = C12
        C[i, j, i, j] = C44
        C[i, j, j, i] = C44


def coupling(a, b1, b2):
    """Derivative of the magnetoelastic energy with respect to strain."""
    aa = np.outer(a, a)
    diagonal = np.diag(np.diag(aa))
    return b1 * diagonal + b2 * (aa - diagonal)


def film_strain(S, n, b=np.zeros((3, 3))):
    """Add the out-of-plane strain that makes the surface traction vanish."""
    G = np.einsum('ijkl,j,l->ik', C, n, n)
    traction = (np.einsum('ijkl,kl->ij', C, S) + b) @ n
    d = -np.linalg.solve(G, traction)
    return S + (np.outer(n, d) + np.outer(d, n)) / 2


def elastic(strain):
    return 0.5 * np.einsum('ij,ijkl,kl->', strain, C, strain)


def relaxed_energy(S, n, a, b1, b2):
    b = coupling(a, b1, b2)
    strain = film_strain(S, n, b)
    return elastic(strain) + np.sum(b * strain)


def anisotropy_matrix(strain, b1, b2):
    """Matrix M with magnetoelastic energy a.M.a."""
    diagonal = np.diag(np.diag(strain))
    return b1 * diagonal + b2 * (strain - diagonal)


def spread(M):
    w = np.linalg.eigvalsh(M)
    return w[-1] - w[0]


# Full cubic group (48 operations): count invariants, check the energy is one
group = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        group.append(np.diag(signs) @ I3[list(perm)])
chars = [(np.trace(R)**2 + np.trace(R @ R)) / 2 for R in group]
n_invariants = np.mean(np.square(chars))
assert len(group) == 48 and abs(n_invariants - 3) < 1e-12
a0 = unit(rng.normal(size=3))
X = rng.normal(size=(3, 3))
X = X + X.T
f0 = np.sum(coupling(a0, 0.7, 1.9) * X)
for R in group:
    fR = np.sum(coupling(R @ a0, 0.7, 1.9) * (R @ X @ R.T))
    assert abs(fR - f0) < 1e-11

# Elastic boundary problem of the (111) film
n = unit([1, 1, 1])
p = unit([1, -1, 0])
q = unit([-1, -1, 2])
S = e * (I3 - np.outer(n, n))
strain = film_strain(S, n)
ep = n @ strain @ n
denominator = C11 + 2 * C12 + 4 * C44
ep_formula = -e * (2 * C11 + 4 * C12 - 4 * C44) / denominator
assert abs(ep - ep_formula) < 1e-12
assert max(abs(p @ strain @ n), abs(q @ strain @ n)) < 1e-14
assert np.allclose(np.diag(strain), (2 * e + ep) / 3, atol=1e-14)
assert np.allclose(strain[np.triu_indices(3, 1)], (ep - e) / 3, atol=1e-14)
stress = np.einsum('ijkl,kl->ij', C, strain)
sigma = p @ stress @ p
assert abs(sigma - q @ stress @ q) < 1e-6 * abs(sigma)
assert np.linalg.norm(stress @ n) < 1e-9 * abs(sigma)

# Coupled minimization: the part odd in e against the derived law
Ks = 3 * B2 * e * (C11 + 2 * C12) / denominator
self_all, self_B1 = [], []
directions = [unit(v) for v in rng.normal(size=(400, 3))]
for a in directions + [n, p, q]:
    plus = relaxed_energy(S, n, a, B1, B2)
    minus = relaxed_energy(-S, n, a, B1, B2)
    law = B1 * (2*e + ep_formula) / 3 - Ks * ((a @ n)**2 - 1/3)
    assert abs((plus - minus) / 2 - law) < 1e-4
    self_all.append((plus + minus) / 2 - elastic(strain))
    only_plus = relaxed_energy(S, n, a, B1, 0)
    only_minus = relaxed_energy(-S, n, a, B1, 0)
    constant = B1 * (2*e + ep_formula) / 3
    assert abs((only_plus - only_minus) / 2 - constant) < 1e-4
    self_B1.append((only_plus + only_minus) / 2 - elastic(strain))
self_spread = np.ptp(self_all)
self_B1_spread = np.ptp(self_B1)
assert self_B1_spread > 1e-3  # B1 returns at second order

# Magnetostriction of a free crystal, from its energy minimum
compliance = np.linalg.pinv(C.reshape(9, 9))


def saturation_strain(a):
    b = coupling(a, B1, B2) - B1 * I3 / 3  # minus isotropic average
    free = -(compliance @ b.reshape(9)).reshape(3, 3)
    return a @ free @ a


lam111 = saturation_strain(n)
lam100 = saturation_strain(np.array([0.0, 0.0, 1.0]))
assert abs(lam111 + B2 / (3 * C44)) < 1e-14
assert abs(lam100 + 2 * B1 / (3 * (C11 - C12))) < 1e-14
assert abs(Ks + 1.5 * lam111 * sigma) < 1e-8 * Ks


# Independent lattice model: anisotropic bond energies, deformed explicitly
shell1 = [(1, 0, 0), (0, 1, 0), (0, 0, 1)]
shell2 = [(1, 1, 0), (1, -1, 0), (1, 0, 1),
          (1, 0, -1), (0, 1, 1), (0, 1, -1)]


def bond_energy(a, E, J1, J2):
    total = 0.0
    for bonds, J, power in ((shell1, J1, 3), (shell2, J2, 5)):
        for bond in bonds:
            r0 = np.array(bond, dtype=float)
            r = r0 + E @ r0
            length = np.linalg.norm(r)
            decay = (np.linalg.norm(r0) / length)**power
            total += J * decay * ((a @ r / length)**2 - 1/3)
    return total


def bond_slope(a, E, J):
    h = 1e-4
    return (bond_energy(a, h*E, *J) - bond_energy(a, -h*E, *J)) / (2*h)


def bond_coefficients(J):
    Ez = np.diag([0.0, 0.0, 1.0])
    Exy = np.array([[0, 1, 0], [1, 0, 0], [0, 0, 0]], dtype=float)
    b1 = bond_slope(I3[2], Ez, J) - bond_slope(I3[0], Ez, J)
    b2 = (bond_slope(unit([1, 1, 0]), Exy, J)
          - bond_slope(unit([1, -1, 0]), Exy, J)) / 2
    return b1, b2


J_tuned = (1.0, -bond_coefficients((1, 0))[1] / bond_coefficients((0, 1))[1])
film_shape = strain / e
for J in ((1.0, 0.3), J_tuned):
    b1, b2 = bond_coefficients(J)
    base = bond_slope(p, film_shape, J)
    for a in directions[:20] + [n, q]:
        change = bond_slope(a, film_shape, J) - base
        assert abs(change - b2 * (ep - e) / e * (a @ n)**2) < 1e-5
bond_B1, bond_B2 = bond_coefficients(J_tuned)
bond_aniso = (bond_slope(n, film_shape, J_tuned)
              - bond_slope(p, film_shape, J_tuned))
assert abs(bond_B1) > 1 and abs(bond_B2) < 1e-5 and abs(bond_aniso) < 1e-5

# Other film planes: spread of each term over magnetization directions
planes = {}
for name, normal in (('001', [0, 0, 1]), ('110', [1, 1, 0]),
                     ('111', [1, 1, 1])):
    m = unit(normal)
    s = film_strain(e * (I3 - np.outer(m, m)), m)
    planes[name] = (spread(anisotropy_matrix(s, B1, 0)),
                    spread(anisotropy_matrix(s, 0, B2)))
    if name == '001':
        M001 = anisotropy_matrix(s, B1, B2)
        Ks001 = M001[0, 0] - M001[2, 2]
assert planes['111'][0] < 1e-6 < planes['111'][1]
assert planes['001'][1] < 1e-6 < planes['001'][0]
assert min(planes['110']) > 1
assert abs(Ks001 - B1 * e * (1 + 2 * C12 / C11)) < 1e-6

# Net anisotropy with the shape term of a thin plate, and its field
Kd = mu_0 * Ms**2 / 2
Knet = Ks - Kd
assert Knet > 0
field = 2 * Knet / Ms  # mu0*H in tesla
angles = np.linspace(0, np.pi / 2, 200001)
for fraction in (0.5, 0.98):
    energy = -Knet*np.cos(angles)**2 - fraction*field*Ms*np.sin(angles)
    assert abs(np.sin(angles[np.argmin(energy)]) - fraction) < 1e-4
e_threshold = e * Kd / Ks


# Sizes of neglected effects
def cubic(a):
    return K1 * (a[0]**2*a[1]**2 + a[1]**2*a[2]**2 + a[2]**2*a[0]**2)


h = 1e-3
tilt = [cubic(np.cos(t) * n + np.sin(t) * p) for t in (-h, 0, h)]
cubic_field = (tilt[0] - 2 * tilt[1] + tilt[2]) / h**2 / Ms
assert abs(cubic_field + 4 * K1 / (3 * Ms)) < 1e-5 * abs(cubic_field) + 1e-8
cubic_difference = cubic(p) - cubic(n)
assert abs(cubic_difference + K1 / 12) < 1e-9

miscut = np.radians(1.0)
nm = np.cos(miscut) * n + np.sin(miscut) * q
sm = film_strain(e * (I3 - np.outer(nm, nm)), nm)
miscut_B1 = spread(anisotropy_matrix(sm, B1, 0))
Mm = anisotropy_matrix(sm, B1, B2) + Kd * np.outer(nm, nm)
easy = np.linalg.eigh(Mm)[1][:, 0]
easy_tilt = np.degrees(np.arccos(min(1.0, abs(easy @ nm))))
assert miscut_B1 > 1e-3

e_second = 0.9 * e
su = film_strain(e * np.outer(p, p) + e_second * np.outer(q, q), n)
unequal_B1 = spread(anisotropy_matrix(su, B1, 0))
assert unequal_B1 > 1e-3

expansion_difference, temperature_change = 1e-6, 100.0
thermal_strain = expansion_difference * temperature_change
thermal_K = Ks * thermal_strain / e

print(f"C11, C12, C44 = {C11/1e9:.0f}, {C12/1e9:.0f}, {C44/1e9:.0f} GPa")
print(f"B1, B2 = {B1/1e6:.2f}, {B2/1e6:.2f} MJ/m3")
print(f"in-plane strain e = {100*e:.3f} %")
print(f"magnetization Ms = {Ms/1e3:.0f} kA/m")
print(f"cubic anisotropy constant K1 = {K1/1e3:.2f} kJ/m3")
print(f"film thickness = {thickness*1e9:.0f} nm")
print(f"number of invariants, full cubic group = {n_invariants:.0f}")
print(f"normal strain ep = {100*ep:.4f} %")
print(f"ep - e = {100*(ep-e):.4f} %")
print(f"cube-axis normal strain (each) = {100*strain[0,0]:.4f} %")
print(f"cube-axis tensor shear (each) = {100*strain[0,1]:.4f} %")
print(f"film stress = {sigma/1e9:.3f} GPa")
print("energies by magnetization direction, kJ/m3:")
for label, a in (('[111] normal', n), ('[1-10] in plane', p),
                 ('[-1-12] in plane', q), ('[001] cube edge', I3[2])):
    t1 = a @ anisotropy_matrix(strain, B1, 0) @ a / 1e3
    t2 = a @ anisotropy_matrix(strain, 0, B2) @ a / 1e3
    print(f"  {label}: B1 term {t1:.3f}, B2 term {t2 + 0.0:.3f}")
print(f"strain anisotropy Ks = {Ks/1e3:.3f} kJ/m3")
print(f"lambda111 = {lam111*1e6:.3f} ppm, lambda100 = {lam100*1e6:.3f} ppm")
print(f"-(3/2)*lambda111*stress = {-1.5*lam111*sigma/1e3:.3f} kJ/m3")
print(f"shape anisotropy Kd = {Kd/1e3:.3f} kJ/m3")
print(f"net anisotropy Ks-Kd = {Knet/1e3:.3f} kJ/m3")
print(f"anisotropy field (mu0 H) = {field*1e3:.1f} mT")
print(f"strain where Ks = Kd: {100*e_threshold:.3f} %")
print("spread over directions at the same e, kJ/m3:")
for name, (s1, s2) in planes.items():
    print(f"  ({name}) film: B1 term {s1/1e3:.3f}, B2 term {s2/1e3:.3f}")
print(f"(001) film signed Ks = {Ks001/1e3:.3f} kJ/m3")
print(f"bond model: B1 = {bond_B1:.3f} (bond units)")
print(f"bond model: |B2| below 1e-5: {abs(bond_B2) < 1e-5}")
print(f"bond model: |(111) slope| below 1e-5: {abs(bond_aniso) < 1e-5}")
print("neglected effects:")
print(f"  K1, in-plane minus normal energy = {cubic_difference/1e3:.3f} kJ/m3")
print(f"  K1, added stiffness field at normal = {cubic_field*1e3:.1f} mT")
print(f"  second-order energy spread (sampled) = {self_spread:.2f} J/m3")
print(f"  same with B2 = 0 = {self_B1_spread:.3f} J/m3")
print(f"  miscut {np.degrees(miscut):.0f} deg, B1 spread = {miscut_B1:.1f} J/m3")
print(f"  miscut, easy axis off film normal = {easy_tilt:.2f} deg")
print(f"  second in-plane strain {100*e_second:.2f} %,"
      f" B1 spread = {unequal_B1:.1f} J/m3")
print(f"  expansion difference = {expansion_difference*1e6:.1f} ppm/K")
print(f"  temperature change = {temperature_change:.0f} K")
print(f"  thermal strain = {100*thermal_strain:.3f} %")
print(f"  resulting change of Ks = {thermal_K/1e3:.3f} kJ/m3")
print(f"  interface energy cancelling net = {Knet*thickness*1e3:.4f} mJ/m2")
print("checks complete")
```

Output:

```
C11, C12, C44 = 270, 110, 77 GPa
B1, B2 = -0.30, 1.20 MJ/m3
in-plane strain e = 0.500 %
magnetization Ms = 100 kA/m
cubic anisotropy constant K1 = -0.60 kJ/m3
film thickness = 20 nm
number of invariants, full cubic group = 3
normal strain ep = -0.4211 %
ep - e = -0.9211 %
cube-axis normal strain (each) = 0.1930 %
cube-axis tensor shear (each) = -0.3070 %
film stress = 1.418 GPa
energies by magnetization direction, kJ/m3:
  [111] normal: B1 term -0.579, B2 term -7.368
  [1-10] in plane: B1 term -0.579, B2 term 3.684
  [-1-12] in plane: B1 term -0.579, B2 term 3.684
  [001] cube edge: B1 term -0.579, B2 term 0.000
strain anisotropy Ks = 11.053 kJ/m3
lambda111 = -5.195 ppm, lambda100 = 1.250 ppm
-(3/2)*lambda111*stress = 11.053 kJ/m3
shape anisotropy Kd = 6.283 kJ/m3
net anisotropy Ks-Kd = 4.769 kJ/m3
anisotropy field (mu0 H) = 95.4 mT
strain where Ks = Kd: 0.284 %
spread over directions at the same e, kJ/m3:
  (001) film: B1 term 2.722, B2 term 0.000
  (110) film: B1 term 1.376, B2 term 11.011
  (111) film: B1 term 0.000, B2 term 11.053
(001) film signed Ks = -2.722 kJ/m3
bond model: B1 = -2.667 (bond units)
bond model: |B2| below 1e-5: True
bond model: |(111) slope| below 1e-5: True
neglected effects:
  K1, in-plane minus normal energy = 0.050 kJ/m3
  K1, added stiffness field at normal = 8.0 mT
  second-order energy spread (sampled) = 1.25 J/m3
  same with B2 = 0 = 0.125 J/m3
  miscut 1 deg, B1 spread = 66.8 J/m3
  miscut, easy axis off film normal = 1.93 deg
  second in-plane strain 0.45 %, B1 spread = 73.1 J/m3
  expansion difference = 1.0 ppm/K
  temperature change = 100 K
  thermal strain = 0.010 %
  resulting change of Ks = 0.221 kJ/m3
  interface energy cancelling net = 0.0954 mJ/m2
checks complete
```
